**Conservative simulation of grain-boundary grooving**

The program tests the law depth = A(m) w, with w = (Bt)^(1/4), for an isolated groove formed by surface diffusion. Here B is the surface-diffusion coefficient of the model, m the root slope and L the spacing of the boundaries. It asserts the small-slope constant 2Γ(3/4)/π by quadrature, and compares a power series, a boundary-value solution, an image sum, a mode sum and simulations with one another. It also asserts conservation of the mean height, a discrete energy that does not rise even with very large steps, the depth of the final circular arc, and small changes in the depth at 10 s when the time-step growth or cell width is doubled. This refinement test doesn't cover the stage where neighbouring grooves interact. There the time-step error is larger, and it lowers the run's largest excess depth, so the gap between that excess and the small-slope value is not an effect of finite slope. For m = 0.436 the output gives A/m = 0.741 and a fitted exponent of 0.2499 between w = 5 and 40 nm. Neighbouring grooves change the depth by 2 percent at w/L = 0.144, and this first sizeable change makes the groove deeper. The run ends at a depth of 28.07 nm, in agreement with the arc formula.

## Numerical verification

```python
# Result under test: a grain-boundary groove formed by conservative surface
# diffusion deepens as depth = A(m) * w, w = (B t)^(1/4), until neighbouring
# grooves interact; for small root slope m, A/m = 2 Gamma(3/4)/pi.
# Symbols: y height, x distance from the boundary, L boundary spacing,
# tau = B t (nm^4), K = d/dx[y_x/sqrt(1+y_x^2)] curvature, u = x/w.
# Lengths are in nm. The simulated domain is half a grain, 0 < x < L/2.
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded


def tridiagonal(weights):
    """Diagonal of the no-flux operator div(weights grad)."""
    return -(np.append(weights, 0.0) + np.append(0.0, weights))


def implicit_step(y_old, dtau, h, sin_root):
    """One backward Euler step, mobility from the old surface."""
    mobility = 1 / np.sqrt(1 + (np.diff(y_old) / h) ** 2)
    b = dtau * mobility / h**2
    a = tridiagonal(b)
    y = y_old.copy()
    for _ in range(40):
        p = np.diff(y) / h
        sine = np.concatenate(([sin_root], p / np.sqrt(1 + p * p), [0.0]))
        curvature = np.diff(sine) / h
        flux = np.concatenate(([0.0], dtau * mobility
                               * np.diff(curvature) / h, [0.0]))
        residual = y - y_old + np.diff(flux) / h
        d = (1 + p * p) ** -1.5 / h**2
        c = tridiagonal(d)
        bands = np.zeros((5, y.size))
        bands[2] = 1 + a * c + np.append(b * d, 0) + np.append(0, b * d)
        bands[1, 1:] = a[:-1] * d + b * c[1:]
        bands[0, 2:] = b[:-1] * d[1:]
        bands[3, :-1] = b * c[:-1] + a[1:] * d
        bands[4, :-2] = b[1:] * d[:-1]
        change = solve_banded((2, 2), bands, -residual)
        y += change
        if np.max(np.abs(change)) < 1e-9:
            return y
    raise RuntimeError("Newton iteration did not converge")


def simulate(slope, spacing, cells, growth, tau_end, tau_snap=np.inf):
    h = spacing / 2 / cells
    sin_root = slope / math.sqrt(1 + slope**2)

    def energy(y):
        p = np.diff(y) / h
        return h * np.sum(np.sqrt(1 + p * p)) + sin_root * y[0]

    y = np.zeros(cells)
    tau = 0.0
    taus, depths, energies, drift = [], [], [energy(y)], 0.0
    snapshot = None
    while tau < tau_end:
        new_tau = tau * (1 + growth) if tau > 0 else 0.01 * h**4
        y = implicit_step(y, new_tau - tau, h, sin_root)
        tau = new_tau
        taus.append(tau)
        depths.append(slope * h / 2 - y[0])
        energies.append(energy(y))
        drift = max(drift, abs(y.mean()))
        if snapshot is None and tau >= tau_snap:
            snapshot = (tau, (np.arange(cells) + 0.5) * h, y.copy())
    return dict(tau=np.array(taus), w=np.array(taus) ** 0.25,
                depth=np.array(depths), energy=np.array(energies),
                drift=drift, snapshot=snapshot)


def similarity_profile(slope):
    """Isolated groove: G(u) from the full nonlinear similarity equation."""
    s = slope / math.sqrt(1 + slope**2)

    def rhs(u, v):
        G, q, K, J = v
        cosine = np.sqrt(np.maximum(1 - q * q, 1e-6))
        return np.vstack([q / cosine, K, J / cosine,
                          -(G - u * q / cosine) / 4])

    def ends(left, right):
        return np.array([left[1] - s, left[3], right[0], right[1]])

    u = np.linspace(0, 20, 401)
    e = np.exp(-u)
    guess = np.vstack([-slope * e, s * e, -s * e, 0 * e])
    result = solve_bvp(rhs, ends, u, guess, tol=1e-7, max_nodes=30000)
    assert result.success
    return result.sol


def mullins_series(u):
    """Small-slope profile Z(u) for unit root slope, as a power series."""
    return u + sum((-1) ** n * math.gamma((2 * n - 1) / 4) * u ** (2 * n)
                   / math.factorial(2 * n) for n in range(70)) / (2 * math.pi)


def linear_depth(w, spacing):
    """Small-slope root depth per unit slope, periodic grooves, mode sum."""
    half = spacing / 2
    k = np.arange(1, 1001) * math.pi / half
    w = np.atleast_1d(w)[:, None]
    return half / 3 - 2 / half * np.sum(np.exp(-(k * w) ** 4) / k**2, axis=1)


# ---- model parameters ----
gamma_s, gamma_b = 1.0, 0.8          # J/m^2
D_s, n_s, omega, T = 1e-13, 1e19, 2e-29, 1000.0
L, cells, growth, tau_end = 400.0, 400, 0.02, 4e8
B = D_s * gamma_s * n_s * omega**2 / (constants.k * T) * 1e36   # nm^4/s
theta = math.asin(gamma_b / (2 * gamma_s))
m = math.tan(theta)
half = L / 2

# ---- small-slope theory ----
A0 = 2 * math.gamma(0.75) / math.pi
integrand = lambda q: -math.expm1(-q**4) / q**2 if q > 0 else 0.0
A0_quad = 2 / math.pi * (quad(integrand, 0, 4)[0] + 1 / 4)
assert abs(A0_quad - A0) < 1e-8

m_small = 0.01
G_small = similarity_profile(m_small)
series_error = max(abs(G_small(u)[0] / m_small - mullins_series(u))
                   for u in np.linspace(0, 8, 33))
assert series_error < 5e-4           # includes slope corrections of order m^2

image_error = 0.0
for ratio in (4.0, 6.0):
    images = -mullins_series(0.0)
    j = 1
    while j * ratio <= 18:
        images -= 2 * mullins_series(j * ratio)
        j += 1
    image_error = max(image_error,
                      abs(images - linear_depth(1.0, ratio)[0]))
assert image_error < 1e-5

# ---- small-slope simulation against the mode sum, all regimes ----
small = simulate(m_small, L, cells, growth, tau_end)
use = small["w"] > 5
linear_error = np.max(np.abs(small["depth"][use] / m_small
                             / linear_depth(small["w"][use], L) - 1))
assert linear_error < 0.005

# ---- finite-slope simulation ----
G = similarity_profile(m)
A = -G(0.0)[0]
run = simulate(m, L, cells, growth, tau_end, tau_snap=10 * B)
w, depth = run["w"], run["depth"]
window = (w > 5) & (w < L / 10)
exponent, _ = np.polyfit(np.log(run["tau"][window]),
                         np.log(depth[window]), 1)
assert abs(exponent - 0.25) < 0.002
amplitude_error = np.max(np.abs(depth[window] / (A * w[window]) - 1))
assert amplitude_error < 0.006

tau_snap, x, y = run["snapshot"]
w_snap = tau_snap**0.25
profile_error = np.max(np.abs(y / w_snap - G(x / w_snap)[0]))
assert profile_error < 0.002
u_fine = np.linspace(0, 6, 6001)
G_fine = G(u_fine)[0]
hump_u, hump_G = u_fine[np.argmax(G_fine)], G_fine.max()
hump_x_sim, hump_y_sim = x[np.argmax(y)], y.max()
assert abs(hump_x_sim / w_snap - hump_u) < 0.05

# ---- conservation, energy decrease, also with huge steps ----
assert run["drift"] < 1e-4
assert np.max(np.diff(run["energy"])) < 1e-7
coarse_steps = simulate(m, L, cells, 3.0, tau_end)
assert np.max(np.diff(coarse_steps["energy"])) < 1e-7

# ---- final circular arc ----
arc_depth = half * (theta / math.sin(theta) ** 2 - 1 / math.tan(theta)) / 2
assert abs(depth[-1] / arc_depth - 1) < 1e-3

# ---- onset of interaction: 2 percent change of root depth ----
ratios = np.linspace(0.05, 0.30, 5001)
dev_linear = linear_depth(ratios, 1.0) / (A0 * ratios) - 1
first = np.argmax(np.abs(dev_linear) > 0.02)
onset_linear = ratios[first]
dev = depth / (A * w) - 1
later = np.where((w > 5) & (np.abs(dev) > 0.02))[0][0]
onset_sim = w[later] / L
assert abs(onset_sim / onset_linear - 1) < 0.05
assert dev_linear[first] > 0 and dev[later] > 0   # deeper, not shallower
local = np.gradient(np.log(depth), np.log(run["tau"]))
max_local = local[w > 5].max()
assert max_local > 0.27 and local[-1] < 0.01

# ---- refinement ----
def depth_at(result, seconds):
    return math.exp(np.interp(math.log(B * seconds), np.log(result["tau"]),
                              np.log(result["depth"])))

double_step = simulate(m, L, cells, 2 * growth, 20 * B)
double_cell = simulate(m, L, cells // 2, growth, 20 * B)
reference = depth_at(run, 10)
assert abs(depth_at(double_step, 10) / reference - 1) < 0.003
assert abs(depth_at(double_cell, 10) / reference - 1) < 0.003

# ---- output ----
print(f"surface energy {gamma_s:.1f}, boundary energy {gamma_b:.1f} J/m^2")
print(f"D_s = {D_s:.1e} m^2/s, n_s = {n_s:.1e} m^-2")
print(f"atomic volume = {omega:.1e} m^3, T = {T:.0f} K")
print(f"B = {B:.4e} nm^4/s")
print(f"groove angle theta = {math.degrees(theta):.2f} deg, m = {m:.4f}")
print(f"spacing L = {L:.0f} nm, cells = {cells}, h = {half/cells:.2f} nm")
print(f"relative time-step growth = {growth:.2f}, steps = {len(w)}")
print(f"Mullins constant 2 Gamma(3/4)/pi = {A0:.5f}")
print(f"same constant by quadrature = {A0_quad:.5f}")
print(f"series vs boundary-value profile, max diff = {series_error:.1e}")
print(f"image sum vs mode sum, max diff = {image_error:.1e}")
print(f"small-slope run (m = {m_small}) vs mode sum = "
      f"{100*linear_error:.3f} %")
print(f"finite-slope amplitude A = {A:.5f}, A/m = {A/m:.5f}")
print(f"fitted exponent, w = 5 to 40 nm = {exponent:.5f}")
print(f"max depth error against A w there = {100*amplitude_error:.3f} %")
print(f"snapshot time = {tau_snap/B:.3f} s, w = {w_snap:.3f} nm")
print(f"profile error / w at snapshot = {profile_error:.1e}")
print(f"hump from similarity: x/w = {hump_u:.3f}, y/w = {hump_G:.4f}")
print(f"hump simulated: x = {hump_x_sim:.2f} nm, y = {hump_y_sim:.3f} nm")
print(f"largest drift of mean height = {run['drift']:.1e} nm")
print(f"total energy drop / gamma_s = "
      f"{run['energy'][0]-run['energy'][-1]:.4f} nm")
print(f"steps in huge-step energy test = {len(coarse_steps['tau'])}")
print("time (s) | w (nm) | depth (nm) | A w (nm) | local exponent")
for seconds in (1, 10, 100, 1000, 10000):
    ww = (B * seconds) ** 0.25
    slope_t = np.interp(math.log(B * seconds), np.log(run["tau"]), local)
    print(f"{seconds:6d} | {ww:7.2f} | {depth_at(run, seconds):7.3f} | "
          f"{A*ww:7.3f} | {slope_t:.4f}")
print(f"2 % onset w/L: linear {onset_linear:.4f}, run {onset_sim:.4f}")
print(f"2 % onset in run: w = {w[later]:.2f} nm, "
      f"t = {run['tau'][later]/B:.1f} s")
print(f"linear deviation before onset, min = "
      f"{100*dev_linear[:first].min():.3f} %")
print(f"largest excess depth: linear {100*dev_linear.max():.2f} %, "
      f"run {100*dev[w > 5].max():.2f} %")
print(f"largest local exponent in run = {max_local:.4f}")
print(f"final depth: run {depth[-1]:.4f} nm, arc {arc_depth:.4f} nm")
print(f"small-slope final depth m L/6 = {m*L/6:.4f} nm")
print(f"depth at 10 s: base {reference:.4f} nm")
print(f"  doubled time-step growth {depth_at(double_step, 10):.4f} nm")
print(f"  doubled cell width {depth_at(double_cell, 10):.4f} nm")
print("checks complete")
```

Running it gives:

```
surface energy 1.0, boundary energy 0.8 J/m^2
D_s = 1.0e-13 m^2/s, n_s = 1.0e+19 m^-2
atomic volume = 2.0e-29 m^3, T = 1000 K
B = 2.8972e+04 nm^4/s
groove angle theta = 23.58 deg, m = 0.4364
spacing L = 400 nm, cells = 400, h = 0.50 nm
relative time-step growth = 0.02, steps = 1374
Mullins constant 2 Gamma(3/4)/pi = 0.78012
same constant by quadrature = 0.78012
series vs boundary-value profile, max diff = 2.3e-05
image sum vs mode sum, max diff = 8.9e-08
small-slope run (m = 0.01) vs mode sum = 0.180 %
finite-slope amplitude A = 0.32338, A/m = 0.74096
fitted exponent, w = 5 to 40 nm = 0.24991
max depth error against A w there = 0.238 %
snapshot time = 10.066 s, w = 23.239 nm
profile error / w at snapshot = 8.2e-04
hump from similarity: x/w = 2.283, y/w = 0.0783
hump simulated: x = 53.25 nm, y = 1.814 nm
largest drift of mean height = 2.3e-15 nm
total energy drop / gamma_s = 5.4484 nm
steps in huge-step energy test = 21
time (s) | w (nm) | depth (nm) | A w (nm) | local exponent
     1 |   13.05 |   4.216 |   4.219 | 0.2499
    10 |   23.20 |   7.496 |   7.503 | 0.2500
   100 |   41.26 |  13.293 |  13.342 | 0.2402
  1000 |   73.37 |  24.768 |  23.725 | 0.2141
 10000 |  130.47 |  28.069 |  42.190 | 0.0000
2 % onset w/L: linear 0.1426, run 0.1445
2 % onset in run: w = 57.79 nm, t = 384.9 s
linear deviation before onset, min = -0.579 %
largest excess depth: linear 4.91 %, run 4.78 %
largest local exponent in run = 0.3018
final depth: run 28.0693 nm, arc 28.0692 nm
small-slope final depth m L/6 = 29.0957 nm
depth at 10 s: base 7.4961 nm
  doubled time-step growth 7.4894 nm
  doubled cell width 7.4973 nm
checks complete
```
